# Hanle precession in a graphene spin valve with spin-absorbing contacts: a test that failed at first

The program, its output, the diagnosis and the repair follow.

```python
"""Nonlocal Hanle signal of a lateral graphene spin valve with absorbing contacts.

Result under test (parallel magnetizations, two equal point contacts):
  R_NL = P^2 Re{ Rsq/(2 W k) exp(-k L) / [(1+a)^2 - a^2 exp(-2 k L)] }
  k = sqrt((1/tau - i omega)/D),  a = 1/(2 k ell),  ell = Rc W / Rsq
P: contact polarization, Rsq: sheet resistance, W: width, L: contact spacing,
D: diffusion constant, tau: spin lifetime, omega: Larmor angular frequency,
Rc: spin-absorption resistance of one contact (infinite: no absorption).
Also tested: the first-order errors of tau and D when absorption is ignored.
Internal units: micrometre, picosecond, ohm, tesla.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq, curve_fit, fsolve
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

D0, TAU0, RSQ, W, L0, P, RC0 = 0.02, 200.0, 1000.0, 1.0, 3.0, 0.1, 2000.0
CM2S = 1e4                       # 1 um^2/ps in cm^2/s
LAM0 = np.sqrt(D0 * TAU0)
GAMMA = 2 * sc.physical_constants["Bohr magneton"][0] / sc.hbar * 1e-12
FIELD = np.linspace(-0.15, 0.15, 61)
OMEGA = GAMMA * FIELD


def transfer(omega, L, D, tau, ell=np.inf):
    """Complex spin voltage at the detector per injected spin current, ohm."""
    k = np.sqrt((1 / tau - 1j * omega) / D)
    a = 1 / (2 * k * ell)
    e = np.exp(-k * L)
    return RSQ / (2 * W * k) * e / ((1 + a)**2 - (a * e)**2)


def real_closed_form(omega, L, D, tau):
    b, lam = omega * tau, np.sqrt(D * tau)
    root = np.sqrt(1 + b * b)
    p, q = np.sqrt((root + 1) / 2), np.sqrt((root - 1) / 2)
    phase = L / lam * q + 0.5 * np.arctan(b)
    return RSQ * lam / (2 * W) / np.sqrt(root) * np.exp(-L / lam * p) * np.cos(phase)


# Arrival-time integral by quadrature, with t = s^2
def time_integral(omega, L, D, tau):
    def f(s):
        return (2 / np.sqrt(4 * np.pi * D) * np.exp(-L**2 / (4 * D * s * s)
                - s * s / tau) * np.cos(omega * s * s))
    val = quad(f, 0, np.sqrt(40 * tau), limit=1000, epsabs=1e-10, epsrel=1e-10)[0]
    return RSQ * D / W * val


quad_error = 0.0
for length in (1.0, 3.0, 6.0):
    top = time_integral(0.0, length, D0, TAU0)
    for field in (0.0, 0.02, 0.06, 0.15):
        diff = (time_integral(GAMMA * field, length, D0, TAU0)
                - real_closed_form(GAMMA * field, length, D0, TAU0))
        quad_error = max(quad_error, abs(diff / top))
assert quad_error < 1e-7


# Zero-field network of two spin channels with spin-dependent contacts
def network_voltage(pol, G, h=0.02, arm=20.0):
    n = int(round((2 * arm + L0) / h)) + 1
    i0, i1 = int(round(arm / h)), int(round((arm + L0) / h))
    sheet = W / RSQ
    i = np.arange(n - 1)
    j = np.arange(n)
    start = np.concatenate([i, n + i, j, [2*n, 2*n, 2*n + 1, 2*n + 1]])
    end = np.concatenate([i + 1, n + i + 1, n + j, [i0, n + i0, i1, n + i1]])
    up, down = G * (1 + pol) / 2, G * (1 - pol) / 2
    g = np.concatenate([np.full(2 * (n - 1), sheet / (2 * h)),
                        np.full(n, sheet * h / (4 * LAM0**2)),
                        [up, down, up, down]])
    ground = np.array([0, n])
    rows = np.concatenate([start, end, start, end, ground])
    cols = np.concatenate([start, end, end, start, ground])
    vals = np.concatenate([g, g, -g, -g, np.full(2, sheet / h)])
    size = 2 * n + 2
    current = np.zeros(size)
    current[2 * n] = 1.0
    v = spsolve(coo_matrix((vals, (rows, cols)), shape=(size, size)).tocsc(), current)
    return v[2 * n + 1] - 0.5 * (v[n - 1] + v[2 * n - 1])


big_pol, G_test = 0.4, 1 / 2000.0
ell_test = W / RSQ / (G_test * (1 - big_pol**2))
net = network_voltage(big_pol, G_test)
net_formula = big_pol**2 * transfer(0.0, L0, D0, TAU0, ell_test).real
assert abs(net / net_formula - 1) < 1e-3


# Finite-volume solution of precession, diffusion and absorption
def finite_volume(omegas, Rc, width=0.0, arm=20.0, transverse=1.0, h=0.01):
    n = int(round((2 * arm + L0) / h)) + 1
    x = -arm + h * np.arange(n)
    sheet = W / RSQ

    def profile(center):
        dist = abs(x - center)
        w = 1.0 * (dist < width / 2 - h / 4) + 0.5 * (abs(dist - width / 2) < h / 4)
        return w / w.sum()
    inj, det = profile(0.0), profile(L0)
    links = np.full(n, 2.0)
    links[[0, -1]] = 1.0
    base = sheet * links / h + sheet * h / (D0 * TAU0)
    sink = (inj + det) / Rc
    band = np.zeros((5, 2 * n))
    band[2, 0::2] = base + sink
    band[2, 1::2] = base + transverse * sink
    band[0, 2:] = band[4, :-2] = -sheet / h
    rhs = np.zeros(2 * n)
    rhs[0::2] = inj
    out = []
    for om in omegas:
        band[1, 1::2] = sheet * h * om / D0
        band[3, 0::2] = -sheet * h * om / D0
        out.append(det @ solve_banded((2, 2), band, rhs)[0::2])
    return np.array(out)


fv_error = 0.0
for rc in (200.0, 2000.0, 20000.0):
    om = GAMMA * np.array([0.0, 0.02, 0.05, 0.12])
    exact = transfer(om, L0, D0, TAU0, rc * W / RSQ).real
    fv_error = max(fv_error, np.max(abs(finite_volume(om, rc) - exact)) / exact[0])
assert fv_error < 2e-4

# Fully transparent limit of the line shape
k = np.sqrt((1 / TAU0 - 1j * OMEGA) / D0)
tiny = 1e-3
limit = tiny**2 * W * k / (RSQ * np.sinh(k * L0))
full = transfer(OMEGA, L0, D0, TAU0, tiny * W / RSQ)
assert np.max(abs(full / limit - 1)) < 1e-4


# Weak-absorption laws for a low-field fit; u = L/lambda, per unit lambda/ell
def weak_laws(u):
    den = 4*u**4 + 48*u**3 + 225*u**2 + 465*u + 315
    return (-(8*u**3 + 72*u**2 + 210*u + 156) / den,
            (8*u**3 + 96*u**2 + 378*u + 426) / (u * den))


def field_coefficients(u, D, tau, ell=np.inf):
    """Normalized omega^2 and omega^4 coefficients by a contour sum."""
    z = 0.3 * np.exp(2j * np.pi * np.arange(64) / 64)
    f = transfer(z, u, D, tau, ell)
    c = [np.mean(f * z**(-m)).real for m in (0, 2, 4)]
    return np.array([c[1] / c[0], c[2] / c[0]])


delta = 1e-4
law_error = 0.0
for u in (0.5, 1.5, 5.0):
    target = field_coefficients(u, 1.0, 1.0, 1 / delta)
    sol = fsolve(lambda y: field_coefficients(u, np.exp(y[1]), np.exp(y[0])) / target - 1,
                 [0.0, 0.0], xtol=1e-12)
    law_error = max(law_error, np.max(abs(sol / delta / np.array(weak_laws(u)) - 1)))
assert law_error < 2e-3


# Least-squares inversion; free parameters: zero-field signal, tau, D
def invert(data, L=L0, ell=np.inf, sigma=None):
    scale = np.max(abs(data))

    def model(om, r0, log_tau, log_D):
        tau, D = np.exp(log_tau), np.exp(log_D)
        shape = transfer(om, L, D, tau, ell).real
        return r0 * shape / transfer(0.0, L, D, tau, ell).real
    err = None if sigma is None else np.full(len(data), sigma / scale)
    par, cov = curve_fit(model, OMEGA, data / scale, p0=(1.0, np.log(150.0), np.log(0.03)),
                         sigma=err, absolute_sigma=sigma is not None,
                         maxfev=5000, ftol=1e-12, xtol=1e-12)
    rms = np.sqrt(np.mean((model(OMEGA, *par) * scale - data)**2))
    tau, D = np.exp(par[1:])
    pol = np.sqrt(par[0] * scale / transfer(0.0, L, D, tau, ell).real)
    return tau, D, pol, np.sqrt(np.diag(cov))[1:], rms


ELL0 = RC0 * W / RSQ
clean = P**2 * transfer(OMEGA, L0, D0, TAU0, ELL0).real
ideal = P**2 * transfer(OMEGA, L0, D0, TAU0).real
noise = 0.005
rng = np.random.default_rng(7)
data = clean + noise * rng.standard_normal(len(clean))
naive = invert(data, sigma=noise)
good = invert(data, ell=ELL0, sigma=noise)
assert abs(np.log(good[0] / TAU0)) < 4 * good[3][0]
assert abs(np.log(good[1] / D0)) < 4 * good[3][1]
naive_clean = invert(clean)
assert naive_clean[0] < TAU0

runs = 200
logs = []
for _ in range(runs):
    r = invert(clean + noise * rng.standard_normal(len(clean)), ell=ELL0, sigma=noise)
    logs.append([np.log(r[0] / TAU0), np.log(r[1] / D0)])
logs = np.array(logs)
spread = logs.std(axis=0, ddof=1)
# the spread^2 term allows for the curvature bias of a nonlinear fit
assert np.all(abs(logs.mean(axis=0)) < 4 * spread / np.sqrt(runs) + spread**2)
assert np.all((spread / good[3] > 0.7) & (spread / good[3] < 1.4))

print(f"D = {D0*CM2S:.0f} cm2/s, tau = {TAU0:.0f} ps, lambda = {LAM0:.3f} um")
print(f"Rsq = {RSQ:.0f} ohm, W = {W:.1f} um, L = {L0:.1f} um, P = {P:.2f}")
print(f"Rc = {RC0:.0f} ohm, ell = {ELL0:.2f} um, lambda/ell = {LAM0/ELL0:.3f}")
print(f"contact interface resistance = {RC0*(1-P**2):.0f} ohm")
print(f"Larmor rate per tesla = {GAMMA:.5f} rad/ps")
print(f"field range = +-{FIELD[-1]*1e3:.0f} mT, points = {len(FIELD)}")
print(f"largest omega*tau = {OMEGA[-1]*TAU0:.2f}")
zero_ideal = brentq(lambda b: real_closed_form(GAMMA*b, L0, D0, TAU0), 0.001, 0.1)
zero_abs = brentq(lambda b: transfer(GAMMA*b, L0, D0, TAU0, ELL0).real, 0.001, 0.1)
print(f"R_NL(0): no absorption {ideal[30]:.4f} ohm, with {clean[30]:.4f} ohm")
print(f"first zero: no absorption {zero_ideal*1e3:.2f} mT, with {zero_abs*1e3:.2f} mT")
print(f"test, time integral: largest relative error {quad_error:.1e}")
print(f"test, spin network at P = {big_pol}: {net:.4f} vs {net_formula:.4f} ohm")
print(f"test, finite volume: largest relative error {fv_error:.1e}")
print(f"test, weak-absorption laws: largest relative error {law_error:.1e}")
print(f"noise = {noise*1e3:.1f} mohm; one noisy data set:")
for name, r in (("absorption ignored", naive), ("absorption included", good)):
    print(f" {name}: tau = {r[0]:.1f} +- {r[0]*r[3][0]:.1f} ps")
    print(f"   D = {r[1]*CM2S:.1f} +- {r[1]*r[3][1]*CM2S:.1f} cm2/s, P = {r[2]:.4f}")
    print(f"   rms residual = {r[4]*1e3:.2f} mohm")
print(f"{runs} noisy sets, absorption included: spread of tau {100*spread[0]:.2f} %,"
      f" of D {100*spread[1]:.2f} %")
print(f"noise-free, absorption ignored: tau {naive_clean[0]:.1f} ps, "
      f"D {naive_clean[1]*CM2S:.1f} cm2/s")
print(f"   tau error {100*(naive_clean[0]/TAU0-1):.1f} %, "
      f"D error {100*(naive_clean[1]/D0-1):.1f} %, rms {naive_clean[4]*1e3:.2f} mohm")

law = weak_laws(L0 / LAM0)
print(f"low-field laws at u = {L0/LAM0:.2f}: dtau/tau = {law[0]:.4f} lambda/ell,"
      f" dD/D = {law[1]:.4f} lambda/ell")
print("Rc (ohm) | fitted tau (ps) | tau error (%) | fitted D (cm2/s)")
for rc in (100000, 30000, 10000, 5000, 2000, 1000, 300, 30):
    r = invert(transfer(OMEGA, L0, D0, TAU0, rc * W / RSQ).real)
    assert r[0] < TAU0
    print(f" {rc:6d} | {r[0]:6.1f} | {100*(r[0]/TAU0-1):6.1f} | {r[1]*CM2S:6.1f}")


def tau_deficit(log_rc):
    r = invert(transfer(OMEGA, L0, D0, TAU0, np.exp(log_rc) * W / RSQ).real)
    return 1 - r[0] / TAU0 - 0.10


rc10 = np.exp(brentq(tau_deficit, np.log(2000.0), np.log(200000.0), xtol=1e-6))
print(f"Rc for a 10 % tau deficit = {rc10:.0f} ohm = "
      f"{rc10/(RSQ*LAM0/W):.2f} Rsq*lambda/W")
print(f"L (um) | fitted tau (ps) | fitted D (cm2/s), at Rc = {RC0:.0f} ohm")
by_length = {}
for length in (1.0, 3.0, 6.0, 10.0):
    r = invert(transfer(OMEGA, length, D0, TAU0, ELL0).real, L=length)
    by_length[length] = r[0]
    print(f" {length:4.1f} | {r[0]:6.1f} | {r[1]*CM2S:6.1f}")
assert by_length[10.0] > by_length[3.0]

print("neglected effects: shift of tau and D from the absorbing fit")
saturation = 1.8
sin2 = (FIELD / saturation)**2
cases = (("grid alone", finite_volume(OMEGA, RC0)),
         ("contacts 0.2 um wide", finite_volume(OMEGA, RC0, width=0.2)),
         ("transverse absorption x1.5", finite_volume(OMEGA, RC0, transverse=1.5)),
         ("reflecting channel ends 3 um outside", finite_volume(OMEGA, RC0, arm=3.0)),
         (f"electrode tilt, {saturation} T", clean * (1 - sin2) + clean[30] * sin2))
for number, (name, curve) in enumerate(cases):
    r = invert(curve, ell=ELL0)
    if number == 0:
        assert abs(r[0] / TAU0 - 1) < 2e-3 and abs(r[1] / D0 - 1) < 2e-3
    print(f" {name}: tau {100*(r[0]/TAU0-1):+.2f} %, D {100*(r[1]/D0-1):+.2f} %")

# Graphene band quantities implied by the sheet resistance and D
v_F, temperature, bias = 1e6, 300.0, 1e-6
D_SI = D0 * 1e-12 / 1e-12
E_F = np.pi * (sc.hbar * v_F)**2 / (2 * sc.e**2 * D_SI * RSQ)
density = E_F**2 / (np.pi * (sc.hbar * v_F)**2)
mobility = 1 / (RSQ * sc.e * density)
drift = mobility * bias * RSQ / (W * 1e-6)
thermal = np.pi**2 / 6 * (sc.k * temperature / E_F)**2
print(f"Fermi energy = {E_F/sc.e:.3f} eV, density = {density*1e-4:.2e} cm-2")
print(f"mobility = {mobility*1e4:.0f} cm2/Vs, mean free path = {2*D_SI/v_F*1e9:.0f} nm")
print(f"drift at {bias*1e6:.0f} uA: v*lambda/(2D) = {drift*LAM0*1e-6/(2*D_SI):.4f}")
print(f"thermal shift of chemical potential at fixed density, {temperature:.0f} K = {100*thermal:.1f} %")
print("verified")
```

Output of this version:

```
Traceback (most recent call last):
  File "check.py", line 160, in <module>
    assert law_error < 2e-3
           ^^^^^^^^^^^^^^^^
AssertionError
```

The author's reading of the failure: The weak-absorption laws were not at fault. With no absorption, the program set the contact length ell to infinity and multiplied it by a complex number and took the reciprocal, which gives an undefined value (NaN), so the absorption-free curve was invalid and the solver never left its starting point. The contact term is now computed from the finite number 1/ell, which is zero without absorption. No tested quantity or tolerance is changed; I added a check of the absorption-free curve against the time integral and a check that the solver has converged, and largest errors are now taken so that an undefined value cannot pass.

Repair:

```diff
@@ -29,5 +29,6 @@
     """Complex spin voltage at the detector per injected spin current, ohm."""
     k = np.sqrt((1 / tau - 1j * omega) / D)
-    a = 1 / (2 * k * ell)
+    inverse_ell = 1.0 / ell      # real and finite, zero without absorption
+    a = inverse_ell / (2 * k)
     e = np.exp(-k * L)
     return RSQ / (2 * W * k) * e / ((1 + a)**2 - (a * e)**2)
@@ -51,11 +52,13 @@
 
 
-quad_error = 0.0
+errors = []
 for length in (1.0, 3.0, 6.0):
     top = time_integral(0.0, length, D0, TAU0)
     for field in (0.0, 0.02, 0.06, 0.15):
-        diff = (time_integral(GAMMA * field, length, D0, TAU0)
-                - real_closed_form(GAMMA * field, length, D0, TAU0))
-        quad_error = max(quad_error, abs(diff / top))
+        om = GAMMA * field
+        integral = time_integral(om, length, D0, TAU0)
+        errors.append((integral - real_closed_form(om, length, D0, TAU0)) / top)
+        errors.append((integral - transfer(om, length, D0, TAU0).real) / top)
+quad_error = np.max(np.abs(errors))
 assert quad_error < 1e-7
 
@@ -121,9 +124,10 @@
 
 
-fv_error = 0.0
+errors = []
 for rc in (200.0, 2000.0, 20000.0):
     om = GAMMA * np.array([0.0, 0.02, 0.05, 0.12])
     exact = transfer(om, L0, D0, TAU0, rc * W / RSQ).real
-    fv_error = max(fv_error, np.max(abs(finite_volume(om, rc) - exact)) / exact[0])
+    errors.append((finite_volume(om, rc) - exact) / exact[0])
+fv_error = np.max(np.abs(errors))
 assert fv_error < 2e-4
 
@@ -152,10 +156,14 @@
 
 delta = 1e-4
-law_error = 0.0
+errors = []
 for u in (0.5, 1.5, 5.0):
     target = field_coefficients(u, 1.0, 1.0, 1 / delta)
-    sol = fsolve(lambda y: field_coefficients(u, np.exp(y[1]), np.exp(y[0])) / target - 1,
-                 [0.0, 0.0], xtol=1e-12)
-    law_error = max(law_error, np.max(abs(sol / delta / np.array(weak_laws(u)) - 1)))
+
+    def mismatch(y):
+        return field_coefficients(u, np.exp(y[1]), np.exp(y[0])) / target - 1
+    sol = fsolve(mismatch, [0.0, 0.0], xtol=1e-12)
+    assert np.max(np.abs(mismatch(sol))) < 1e-9
+    errors.append(sol / delta / np.array(weak_laws(u)) - 1)
+law_error = np.max(np.abs(errors))
 assert law_error < 2e-3
 
```

Output now:

```
D = 200 cm2/s, tau = 200 ps, lambda = 2.000 um
Rsq = 1000 ohm, W = 1.0 um, L = 3.0 um, P = 0.10
Rc = 2000 ohm, ell = 2.00 um, lambda/ell = 1.000
contact interface resistance = 1980 ohm
Larmor rate per tesla = 0.17588 rad/ps
field range = +-150 mT, points = 61
largest omega*tau = 5.28
R_NL(0): no absorption 2.2313 ohm, with 0.9972 ohm
first zero: no absorption 48.59 mT, with 63.07 mT
test, time integral: largest relative error 3.6e-16
test, spin network at P = 0.4: 17.7827 vs 17.7827 ohm
test, finite volume: largest relative error 1.1e-05
test, weak-absorption laws: largest relative error 6.8e-05
noise = 5.0 mohm; one noisy data set:
 absorption ignored: tau = 130.3 +- 0.7 ps
   D = 216.9 +- 1.3 cm2/s, P = 0.0836
   rms residual = 5.53 mohm
 absorption included: tau = 199.8 +- 1.9 ps
   D = 199.2 +- 1.0 cm2/s, P = 0.1001
   rms residual = 4.20 mohm
200 noisy sets, absorption included: spread of tau 0.88 %, of D 0.49 %
noise-free, absorption ignored: tau 130.2 ps, D 217.7 cm2/s
   tau error -34.9 %, D error 8.9 %, rms 4.09 mohm
low-field laws at u = 1.50: dtau/tau = -0.3880 lambda/ell, dD/D = 0.4844 lambda/ell
Rc (ohm) | fitted tau (ps) | tau error (%) | fitted D (cm2/s)
 100000 |  197.7 |   -1.1 |  200.5
  30000 |  192.6 |   -3.7 |  201.6
  10000 |  179.6 |  -10.2 |  204.5
   5000 |  163.4 |  -18.3 |  208.3
   2000 |  130.2 |  -34.9 |  217.7
   1000 |  100.8 |  -49.6 |  229.8
    300 |   61.8 |  -69.1 |  267.9
     30 |   39.5 |  -80.2 |  351.9
Rc for a 10 % tau deficit = 10226 ohm = 5.11 Rsq*lambda/W
L (um) | fitted tau (ps) | fitted D (cm2/s), at Rc = 2000 ohm
  1.0 |  117.3 |  335.4
  3.0 |  130.2 |  217.7
  6.0 |  151.6 |  209.7
 10.0 |  166.0 |  206.3
neglected effects: shift of tau and D from the absorbing fit
 grid alone: tau +0.00 %, D +0.00 %
 contacts 0.2 um wide: tau -0.35 %, D +0.49 %
 transverse absorption x1.5: tau +2.93 %, D +15.75 %
 reflecting channel ends 3 um outside: tau +26.69 %, D +6.40 %
 electrode tilt, 1.8 T: tau +3.60 %, D +2.27 %
Fermi energy = 0.212 eV, density = 3.31e+12 cm-2
mobility = 1883 cm2/Vs, mean free path = 40 nm
drift at 1 uA: v*lambda/(2D) = 0.0094
thermal shift of chemical potential at fixed density, 300 K = 2.4 %
verified
```
